# Fröhlich coupling in GaN: which phonon, which mass, and self-trapping

**Question**

I have to calculate the Fröhlich coupling constant of an electron in GaN from these data: band mass $m=0.2\,m_e$, $\varepsilon_\infty=5.35$, $\varepsilon_0=8.9$, phonon energy 92 meV. The answer is supposed to be near 0.4.

I get 0.46. The lattice oscillator responds resonantly to a field at its transverse frequency, so I converted 92 meV to a transverse energy of about 71 meV and put that into the formula. Why is this wrong? I also don't see where the combination $1/\varepsilon_\infty-1/\varepsilon_0$ comes from, or whether the mass should already include the phonon cloud. Finally, does a coupling of this size mean that the electron traps itself in the lattice?

**Answer**

The electron couples to the longitudinal field of the lattice, so the 92 meV must stay as it is, provided it is the longitudinal optical (LO) energy. The mass is the bare band mass. Both follow from deriving the coupling constant.

I assume one isotropic parabolic band, one dispersionless LO branch, a continuous medium and zero temperature, so no thermal phonons are present. This leaves out the anisotropy of wurtzite GaN, other phonons and screening by free carriers. I use SI units, with $\varepsilon_v$ the vacuum permittivity and $\varepsilon_\infty,\varepsilon_0$ dimensionless.

### Which frequency belongs in the formula

An ionic oscillator with transverse frequency $\omega_T$, driven by a field of frequency $\omega$, has a polarization proportional to $1/(\omega_T^2-\omega^2)$. Fixing its strength by the static constant gives

$$
\varepsilon(\omega)=\varepsilon_\infty+\frac{(\varepsilon_0-\varepsilon_\infty)\omega_T^2}{\omega_T^2-\omega^2}
=\frac{\varepsilon_0\omega_T^2-\varepsilon_\infty\omega^2}{\omega_T^2-\omega^2}.
$$

A free longitudinal oscillation has an electric field but no free charge, so its displacement field vanishes. This requires $\varepsilon(\omega)=0$, hence

$$
\omega_L=\omega_T\sqrt{\varepsilon_0/\varepsilon_\infty}.
$$

An added charge fixes the longitudinal displacement field, and the resulting electric field is proportional to $1/\varepsilon$, not to $\varepsilon$. With $\varepsilon=\varepsilon_\infty(\omega_L^2-\omega^2)/(\omega_T^2-\omega^2)$,

$$
\frac1{\varepsilon(\omega)}-\frac1{\varepsilon_\infty}
=\frac1{\varepsilon_\infty}\,\frac{\omega_T^2-\omega_L^2}{\omega_L^2-\omega^2}
=\Delta\,\frac{\omega_L^2}{\omega^2-\omega_L^2},
\qquad
\Delta=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}.
$$

The last step uses $\omega_L^2-\omega_T^2=\omega_L^2(1-\varepsilon_\infty/\varepsilon_0)$. The response to a charge therefore has its pole at $\omega_L$. Your resonance at $\omega_T$ is the response to a prescribed electric field, which is a different situation. From here on $\omega=\omega_L$.

### Where the difference of inverse constants comes from

Write the Hamiltonian, with crystal volume $\Omega$, as

$$
H=\frac{p^2}{2m}+\sum_{\mathbf q}\hbar\omega\,a_{\mathbf q}^\dagger a_{\mathbf q}
+\sum_{\mathbf q}\left(V_{\mathbf q}a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+\text{h.c.}\right).
$$

The unknown $V_{\mathbf q}$ can be found from a case that electrostatics solves. Replace the electron by a fixed charge cloud of normalized density $n(\mathbf r)$, with $\rho_{\mathbf q}=\int n(\mathbf r)e^{i\mathbf q\cdot\mathbf r}d^3r$. Completing the square for each mode,

$$
\hbar\omega a^\dagger a+V\rho a+V^*\rho^*a^\dagger
=\hbar\omega\left(a^\dagger+\frac{V\rho}{\hbar\omega}\right)\left(a+\frac{V^*\rho^*}{\hbar\omega}\right)-\frac{|V|^2|\rho|^2}{\hbar\omega}.
$$

The lattice thus lowers the energy by $\sum_{\mathbf q}|V_{\mathbf q}|^2|\rho_{\mathbf q}|^2/\hbar\omega$.

In electrostatics the same cloud in a medium of constant $\varepsilon$ has the energy $\sum_{\mathbf q}e^2|\rho_{\mathbf q}|^2/(2\Omega\varepsilon_v\varepsilon q^2)$. With the ions held fixed, $\varepsilon=\varepsilon_\infty$; after they relax, $\varepsilon=\varepsilon_0$. The drop between the two is the lattice contribution. The fast electronic polarization is present in both cases, so it is not counted as lattice energy. It still screens the coupling, since $\Delta=(\varepsilon_0-\varepsilon_\infty)/(\varepsilon_\infty\varepsilon_0)$. Equating the two drops mode by mode,

$$
|V_{\mathbf q}|^2=\frac{A}{\Omega q^2},\qquad A=\frac{e^2\hbar\omega\,\Delta}{2\varepsilon_v}.
$$

If $\varepsilon_0=\varepsilon_\infty$, the ions carry no polarization and the coupling vanishes, as it should.

### The coupling constant

Let the moving electron start at rest. Emitting a phonon $\mathbf q$ gives it momentum $-\hbar\mathbf q$ and costs $\hbar\omega+\hbar^2q^2/2m$. Second-order perturbation theory gives

$$
E_2=-\sum_{\mathbf q}\frac{|V_{\mathbf q}|^2}{\hbar\omega+\hbar^2q^2/2m}.
$$

Define $k_0=\sqrt{2m\omega/\hbar}$, so that $\hbar^2k_0^2/2m=\hbar\omega$, and replace the sum by $\Omega(2\pi)^{-3}\int4\pi q^2dq$. The factor $q^2$ cancels that of the vertex:

$$
E_2=-\frac{A}{2\pi^2\hbar\omega}\int_0^\infty\frac{dq}{1+q^2/k_0^2}
=-\frac{A}{2\pi^2\hbar\omega}\,\frac{\pi k_0}{2}
=-\frac{e^2\Delta k_0}{8\pi\varepsilon_v}.
$$

The coupling constant is defined by $E_2=-\alpha\hbar\omega$. Since $k_0/(2\hbar\omega)=\hbar^{-1}\sqrt{m/(2\hbar\omega)}$,

$$
\boxed{\alpha=\frac{e^2}{4\pi\varepsilon_v\hbar}\,\Delta\,\sqrt{\frac{m}{2\hbar\omega}}
=\Delta\,\sqrt{\frac{\mathrm{Ry}}{\hbar\omega}\frac{m}{m_e}}}
$$

The second form uses the Rydberg energy $\mathrm{Ry}=m_ee^4/[2(4\pi\varepsilon_v)^2\hbar^2]$ and is quicker by hand.

### Your numbers

The dielectric factor is

$$
\Delta=\frac1{5.35}-\frac1{8.9}=0.18692-0.11236=0.07456.
$$

The other factor, with both energies in eV, is

$$
\sqrt{\frac{13.6057\times0.2}{0.092}}=\sqrt{29.578}=5.4385.
$$

Therefore

$$
\alpha=0.07456\times5.4385\approx0.41.
$$

To four digits the product is 0.4055. I use these digits below only to avoid rounding errors in later steps; the data do not justify them as a result. The transverse energy implied by these data in the one-oscillator model is $92\sqrt{5.35/8.9}=71.3$ meV; it is not a measured value. Because $\alpha\propto(\hbar\omega)^{-1/2}$, using it multiplies the result by $\sqrt{92/71.3}$ and gives your 0.46.

The dielectric constants need the most care, because $\Delta$ is a small difference of larger numbers. Differentiating $\ln\alpha$,

$$
\frac{\partial\ln\alpha}{\partial\ln\varepsilon_\infty}=-\frac{1}{\varepsilon_\infty\Delta}=-2.5,
\qquad
\frac{\partial\ln\alpha}{\partial\ln\varepsilon_0}=\frac{1}{\varepsilon_0\Delta}=1.5.
$$

A 1% increase of $\varepsilon_\infty$ alone lowers $\alpha$ by about 2.5%. A 1% increase of the mass raises it by 0.5%. "Near 0.4" is thus a sensible way to state the result for these data. It is not a fixed number for GaN: the static constant depends on direction in wurtzite, and $\varepsilon_0=10$ in place of 8.9 would give $(0.18692-0.1)\times5.4385\approx0.47$.

### Bare mass or dressed mass

The $m$ in $H$ belongs to an electron in a rigid lattice. To see what the phonons do to it, give the electron a momentum $\hbar\mathbf k$, and let $x=k/k_0$, $u=q/k_0$ and $\mu$ be the cosine of the angle between $\mathbf k$ and $\mathbf q$. The energy cost becomes $\hbar\omega(1+u^2-2xu\mu)$. Using $Ak_0/(4\pi\hbar\omega)=\alpha\hbar\omega$,

$$
E_2(x)=-\frac{\alpha\hbar\omega}{\pi}\int_0^\infty du\int_{-1}^{1}\frac{d\mu}{1+u^2-2xu\mu}.
$$

For small $x$, expand the integrand to second order:

$$
\frac1{1+u^2}+\frac{2xu\mu}{(1+u^2)^2}+\frac{4x^2u^2\mu^2}{(1+u^2)^3}.
$$

The linear term is odd in $\mu$ and drops out. The others integrate over $\mu$ to $2/(1+u^2)$ and $\tfrac83x^2u^2/(1+u^2)^3$. With $\int_0^\infty du/(1+u^2)=\pi/2$ and $\int_0^\infty u^2du/(1+u^2)^3=\pi/16$,

$$
E_2(x)\simeq-\alpha\hbar\omega\left(1+\frac{x^2}{6}\right).
$$

Adding the band energy $x^2\hbar\omega$ leaves a curvature reduced by the factor $1-\alpha/6$. The polaron mass is therefore

$$
m^*=\frac{m}{1-\alpha/6}\simeq m\left(1+\frac{\alpha}{6}\right)
$$

to first order in $\alpha$. Here this gives $0.2\times1.068\approx0.21\,m_e$. The expansion needs $k\ll k_0$. Above $k=k_0$ the electron has enough energy to emit a real phonon, and a simple mass correction no longer describes it.

If your 0.2 were a measured mass that already contains the phonon cloud, you would first solve $m(1+\alpha(m)/6)=0.2\,m_e$ for the bare mass. The solution is $m=0.188\,m_e$, with $\alpha=0.39$. The problem says band mass, so 0.41 is the answer to it, but either reading is near 0.4.

### What a coupling of 0.4 means

To first order in the vertex, the amplitude for having emitted phonon $\mathbf q$ is $-V_{\mathbf q}^*$ divided by the energy cost. The mean phonon number at rest is, to lowest order,

$$
N=\sum_{\mathbf q}\frac{|V_{\mathbf q}|^2}{(\hbar\omega+\hbar^2q^2/2m)^2}
=\frac{2\alpha}{\pi}\int_0^\infty\frac{du}{(1+u^2)^2}
=\frac{2\alpha}{\pi}\,\frac{\pi}{4}=\frac{\alpha}{2}.
$$

That is about 0.2 phonons, so the cloud is thin. The energy shift relative to the rigid-lattice band edge is $-0.4055\times92\approx-37$ meV. A direct quadrature over phonon momenta gives the same value, as the numerical output shows.

The length scale is $1/k_0=1.4$ nm, several interatomic distances, which supports the continuum picture. The support is not complete, since the energy integrand falls only as $1/q^2$ at large $q$. Cutting it off at $q_c\gg k_0$ would remove a fraction of about $2k_0/(\pi q_c)$ of the shift.

### Does the electron trap itself?

Self-trapping would mean that the electron digs a static potential well in the lattice and stays localized in it. To judge this, compare the energy of such a state with an upper bound on the true ground energy.

**A bound from a mobile electron.** The total momentum $\mathbf p+\sum_{\mathbf q}\hbar\mathbf q\,a_{\mathbf q}^\dagger a_{\mathbf q}$ is conserved. Apply $U=\exp(-i\sum_{\mathbf q}\mathbf q\cdot\mathbf r\,a_{\mathbf q}^\dagger a_{\mathbf q})$. Then $U^{-1}a_{\mathbf q}U=a_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}$, which removes $\mathbf r$ from the coupling, and $U^{-1}\mathbf pU=\mathbf p-\sum_{\mathbf q}\hbar\mathbf q\,a_{\mathbf q}^\dagger a_{\mathbf q}$. The new $\mathbf p$ is the total momentum, which I set to zero:

$$
H'=\frac1{2m}\left(\sum_{\mathbf q}\hbar\mathbf q\,a_{\mathbf q}^\dagger a_{\mathbf q}\right)^2
+\sum_{\mathbf q}\left(\hbar\omega a_{\mathbf q}^\dagger a_{\mathbf q}+V_{\mathbf q}a_{\mathbf q}+V_{\mathbf q}^*a_{\mathbf q}^\dagger\right).
$$

Take a coherent state with $a_{\mathbf q}|f\rangle=f_{\mathbf q}|f\rangle$. Normal ordering the squared momentum gives

$$
\left\langle\left(\sum_{\mathbf q}\hbar\mathbf q\,a_{\mathbf q}^\dagger a_{\mathbf q}\right)^2\right\rangle
=\sum_{\mathbf q}\hbar^2q^2|f_{\mathbf q}|^2+\left(\sum_{\mathbf q}\hbar\mathbf q|f_{\mathbf q}|^2\right)^2.
$$

The last term vanishes if $|f_{\mathbf q}|$ depends on $|\mathbf q|$ alone. The energy is then

$$
\sum_{\mathbf q}\left[\left(\hbar\omega+\frac{\hbar^2q^2}{2m}\right)|f_{\mathbf q}|^2+V_{\mathbf q}f_{\mathbf q}+V_{\mathbf q}^*f_{\mathbf q}^*\right].
$$

Its minimum lies at $f_{\mathbf q}=-V_{\mathbf q}^*/(\hbar\omega+\hbar^2q^2/2m)$ and equals the sum already evaluated as $E_2$. By the variational principle the ground energy of this model obeys $E\le-\alpha\hbar\omega$. The exact ground energy of this parabolic continuum model, with no cutoff in $q$, is thus at or below $-37$ meV. A finite zone or a non-parabolic band shifts this figure by a few meV.

**A localized electron.** Now take $\psi\propto e^{-r^2/2L^2}$ in a static lattice deformation. Since $\nabla\psi=-(\mathbf r/L^2)\psi$ and $\langle r^2\rangle=3L^2/2$, the kinetic energy is $3\hbar^2/(4mL^2)$. The density has $\rho_{\mathbf q}=e^{-q^2L^2/4}$, so the lattice energy is

$$
-\frac{A}{2\pi^2\hbar\omega}\int_0^\infty e^{-q^2L^2/2}dq
=-\frac{A}{2\pi^2\hbar\omega}\,\frac1L\sqrt{\frac{\pi}{2}}.
$$

With $\ell=k_0L$, $\hbar^2/m=2\hbar\omega/k_0^2$ and $A=4\pi\alpha(\hbar\omega)^2/k_0$, the total is

$$
\frac{E(\ell)}{\hbar\omega}=\frac{3}{2\ell^2}-\sqrt{\frac2\pi}\,\frac{\alpha}{\ell}.
$$

Setting the derivative $-3/\ell^3+\alpha\sqrt{2/\pi}/\ell^2$ to zero gives

$$
\ell=\frac{3}{\alpha}\sqrt{\frac{\pi}{2}},\qquad
E_{\min}=-\frac{\alpha^2}{3\pi}\hbar\omega.
$$

For your data $\ell=9.3$, $L=13$ nm and $E_{\min}=-1.6$ meV. This is far above the bound of $-37$ meV, so the localized Gaussian state is not the ground state. The static well is also a poor description here. At the minimum the kinetic energy equals $|E_{\min}|$, only 1.6 meV against a phonon energy of 92 meV, so the lattice is not slow compared with the electron.

Another shape of $\psi$ does not help. For any normalized $\psi$ in its own static well, the lattice energy is $-(\alpha\hbar\omega/k_0)D$, where $D$ is the average of $1/|\mathbf r-\mathbf r'|$ over $|\psi(\mathbf r)|^2|\psi(\mathbf r')|^2$. Let $K^2=\int|\nabla\psi|^2d^3r$ and $W=\int|\psi(\mathbf r)|^2/|\mathbf r-\mathbf r'|\,d^3r$. The operator $-\nabla^2-2c/|\mathbf r-\mathbf r'|$ is a hydrogen problem with lowest eigenvalue $-c^2$, so $K^2-2cW\ge-c^2$ for every $c>0$. Choosing $c=W$ gives $W\le K$ for every $\mathbf r'$, and therefore $D\le K$. With $y=K/k_0$ the total energy obeys

$$
\frac{E}{\hbar\omega}\ge y^2-\alpha y\ge-\frac{\alpha^2}{4}.
$$

For your data this is $-3.8$ meV, still far above $-37$ meV, so no state of this static-well type is the ground state.

At larger coupling the comparison changes: the Gaussian energy falls as $-\alpha^2$ and drops below $-\alpha\hbar\omega$ when $\alpha>3\pi$. Both energies are upper bounds, so this crossing does not by itself establish a transition of the true ground state. It does show how far $\alpha\approx0.4$ is from the regime where this localized state competes.

Within this model, your coupling thus describes a mobile electron with a thin phonon cloud. This says nothing about holes, or about carriers bound at defects or coupled strongly to short-range lattice distortions. Those cases need further data, such as the hole masses, the defect potential or the short-range coupling, which this $\alpha$ does not contain.

## Computed results

```
Input band mass: 0.20 m_e
Input eps_inf: 5.35 (dimensionless)
Input eps_0: 8.90 (dimensionless)
Input LO phonon energy: 92.0 meV
Rydberg energy: 13.6057 eV
1/eps_inf: 0.186916 (dimensionless)
1/eps_0: 0.112360 (dimensionless)
Difference of inverse constants: 0.074556 (dimensionless)
Ry*(m/m_e)/(hbar w): 29.5776 (dimensionless)
Square root of that ratio: 5.4385 (dimensionless)
Froehlich coupling alpha: 0.4055 (dimensionless)
d ln(alpha)/d ln(m): 0.500 (dimensionless)
d ln(alpha)/d ln(eps_inf): -2.507 (dimensionless)
d ln(alpha)/d ln(eps_0): 1.507 (dimensionless)
d ln(alpha)/d ln(hbar w): -0.500 (dimensionless)
Polaron length 1/k0: 1.439 nm
Second-order energy shift, quadrature: -37.30 meV
Lowest-order phonon number: 0.2027 (dimensionless)
Mass factor 1+alpha/6: 1.0676 (dimensionless)
First-order polaron mass: 0.2135 m_e
Localized trial energy: -1.605 meV
Localized trial length L: 13.34 nm
Localized k0*L: 9.273 (dimensionless)
TO phonon energy from the oscillator: 71.33 meV
Alpha if TO energy is wrongly used: 0.4605 (dimensionless)
Bare mass if input mass is dressed: 0.1877 m_e
Alpha if input mass is dressed: 0.3928 (dimensionless)
Two-mode test, phonon wave number: 0.80 k0
Two-mode test, coupling: 0.50 hbar w
Two-mode test, coherent bound: -0.304878 hbar w
Two-mode test, lowest eigenvalue: -0.314884 hbar w
```
